# Delta-Function Grain Boundary: Reflection and Normal Electron Momentum

## First derivation: matching waves at the boundary

An electron of energy 5 eV that meets a certain model grain boundary head-on is reflected with probability 0.174. An electron of the same energy that meets the same boundary at 80° from the normal is reflected with probability 0.874. Yet an electron of 6.343 eV, arriving obliquely at a suitable angle, is reflected with the same probability as the 5 eV electron at normal incidence. Neither the energy nor the angle alone settles the outcome. The quantity that does is the component of momentum normal to the boundary.

### The model and its one-dimensional equation

The boundary is the plane $x=0$. On both sides the electrons are free, with the same isotropic mass $m$ and the same band bottom, which is the zero of energy. The boundary acts through the potential

$$V(x)=S\,\delta(x).$$

Since $\int\delta(x)\,dx=1$, the strength $S$ is the area under the potential and has the dimension energy times length. It is real, so nothing is absorbed, and it has the same value everywhere on the plane. Scattering is elastic and coherent, and one boundary is treated by itself. This is a model of the boundary's short-range disturbance. It leaves out the rotated, anisotropic band structures of two real grains, as well as roughness and spin-dependent scattering.

The algebra uses atomic units, $\hbar=m=e=1$, in which momentum, wavevector and velocity of a free electron have the same numerical value. The Schrödinger equation is

$$-\tfrac12\nabla^2\psi+S\,\delta(x)\,\psi=E\,\psi .$$

The potential does not depend on the position $\mathbf r_\parallel$ in the plane. We can therefore look for solutions with a definite parallel wavevector,

$$\psi(\mathbf r)=e^{i\mathbf k_\parallel\cdot\mathbf r_\parallel}\,\varphi(x).$$

The two parallel derivatives give $+\tfrac12k_\parallel^2\psi$. Dividing out the exponential and moving this term to the right leaves

$$-\tfrac12\varphi''+S\,\delta(x)\,\varphi=\left(E-\tfrac12k_\parallel^2\right)\varphi=\tfrac12k_x^2\,\varphi .$$

The last equality uses $E=\tfrac12(k_x^2+k_\parallel^2)$ for the incident electron. If $\theta$ is the angle between its wavevector $\mathbf k$ and the normal, then $k_x=|\mathbf k|\cos\theta$. We take $k_x>0$, so the electron comes from the left.

This equation already answers part of the question. The parallel wavevector and the total energy have disappeared, except through the combination $k_x$. Whatever the reflection probability turns out to be, within this model it can depend on nothing but $k_x$ and $S$.

### Conditions at the plane

The function $\varphi$ must be continuous at $x=0$. If it jumped there, $\varphi'$ would contain a delta function and $\varphi''$ the derivative of a delta function, and no other term in the equation could cancel that derivative.

The slope, however, does jump. Integrate the equation from $-\epsilon$ to $+\epsilon$:

$$-\tfrac12\left[\varphi'(\epsilon)-\varphi'(-\epsilon)\right]+S\,\varphi(0)=\tfrac12k_x^2\int_{-\epsilon}^{\epsilon}\varphi\,dx .$$

The right-hand side vanishes as $\epsilon\to0$, because $\varphi$ is finite and the interval shrinks. Multiplication by $-2$ then gives

$$\varphi'(0^+)-\varphi'(0^-)=2S\,\varphi(0).$$

The factor 2 comes from the $\tfrac12$ in the kinetic energy. For $S>0$ and real positive $\varphi(0)$, the slope increases across the plane.

### Amplitudes

With an incident wave of unit amplitude from the left and no wave arriving from the right,

$$\varphi(x)=\begin{cases}e^{ik_xx}+r\,e^{-ik_xx},&x<0,\\[2pt] t\,e^{ik_xx},&x>0.\end{cases}$$

Continuity at $x=0$ gives

$$1+r=t .$$

The slopes on the two sides are $\varphi'(0^-)=ik_x(1-r)$ and $\varphi'(0^+)=ik_xt$. Since $\varphi(0)=t$, the slope condition is

$$ik_x\,(t-1+r)=2S\,t .$$

Continuity says $t-1=r$, so the bracket equals $2r$. Hence

$$2ik_x\,r=2S\,t\quad\Longrightarrow\quad r=\frac{S}{ik_x}\,t=-\frac{iS}{k_x}\,t .$$

Insert this into $t=1+r$ and collect the terms in $t$:

$$t\left(1+\frac{iS}{k_x}\right)=1\quad\Longrightarrow\quad t=\frac{k_x}{k_x+iS},\qquad r=\frac{-iS}{k_x+iS}.$$

### From amplitudes to probabilities

A reflection probability is a ratio of particle fluxes through planes parallel to the boundary. The normal flux is $j=\operatorname{Im}(\psi^*\partial_x\psi)=\operatorname{Im}(\varphi^*\varphi')$, because the parallel factor has modulus one. On the left,

$$\varphi^*\varphi'=ik_x\left[1-|r|^2+r^*e^{2ik_xx}-r\,e^{-2ik_xx}\right].$$

The last two terms are a complex number minus its conjugate, hence purely imaginary. Multiplied by $ik_x$ they become real and add nothing to the flux. Therefore

$$j_{\text{left}}=k_x\left(1-|r|^2\right),\qquad j_{\text{right}}=k_x|t|^2 .$$

The incident flux is $k_x$, so the reflected fraction is $R=|r|^2$. The transmitted fraction is $T=|t|^2$, with no further velocity factor because the normal speed is the same on both sides. Taking squared moduli,

$$\boxed{R=\frac{S^2}{S^2+k_x^2}},\qquad T=\frac{k_x^2}{S^2+k_x^2},\qquad R+T=1 .$$

In ordinary units the one-dimensional equation must be multiplied by $m/\hbar^2$ to bring it to the form used here, so $S$ is replaced by $mS/\hbar^2$, which is an inverse length.

### How the normal momentum controls reflection

Differentiation at fixed $S\neq0$ gives

$$\frac{dR}{dk_x}=-\frac{2S^2k_x}{(S^2+k_x^2)^2}<0 ,$$

so reflection falls steadily as the normal momentum rises. There are two limiting regimes. For $k_x\gg|S|$ the $S^2$ in the denominator is negligible and $R\approx S^2/k_x^2$. For $k_x\ll|S|$, $T\approx k_x^2/S^2$ and $R$ approaches 1. The two regimes meet at $k_x=|S|$, where $R=\tfrac12$.

The grazing limit follows from the slope condition. The slope jump equals $2ik_xr$, and since $|r|\le1$ its magnitude cannot exceed $2k_x$. It must also equal $2S\,t$. Hence $|t|\le k_x/|S|$. A wave with small normal momentum varies slowly along $x$ and cannot supply a large change of slope, so it can satisfy the condition only by being small at the boundary. In the limit $r\to-1$: the incident and reflected waves cancel at $x=0$ and form a node there. Little amplitude remains at the plane to be transmitted.

It is useful to write the same result in terms of the normal energy $E_x=\tfrac12k_x^2$. With $E_S=\tfrac12S^2$, or $mS^2/(2\hbar^2)$ in ordinary units,

$$R=\frac{E_S}{E_S+E_x},\qquad E_x=E\cos^2\theta .$$

At fixed angle a faster electron is reflected less; at fixed energy a more oblique one is reflected more.

Changing the sign of $S$ turns $r$ into its complex conjugate, since $iS/(k_x-iS)=\left[-iS/(k_x+iS)\right]^*$. The phase changes but $R$ does not. An attractive delta function therefore reflects as strongly as a repulsive one of the same magnitude. Direct integration of the Schrödinger equation through narrow barriers and wells, extrapolated to zero width, tested the amplitudes, the slope jump and this independence of sign.

### Numbers for a model metal

Take a Fermi energy of 5 eV and $S=4$ eV Å. These are round model parameters and represent no particular metal. With $\hbar^2/m=7.620$ eV Å$^2$,

$$\frac{mS}{\hbar^2}=\frac{4.000}{7.620}=0.525\ \text{Å}^{-1},\qquad k_F=\sqrt{\frac{2\times5.000}{7.620}}=1.146\ \text{Å}^{-1}.$$

In atomic units these are $S=0.278$ hartree bohr and $k_F=0.606$ bohr$^{-1}$. Their ratio is $s=|S|/k_F=0.458$. The characteristic energy is $E_S=\tfrac12\times4.000\times0.525=1.05$ eV. At normal incidence,

$$R=\frac{1.05}{1.05+5.00}=0.174 .$$

At 80° the normal energy is 0.151 eV, although the total energy is still 5 eV, and $R=1.05/(1.05+0.151)=0.874$. For electrons at the Fermi energy:

| Angle (deg) | $k_x$ (Å$^{-1}$) | $E_x$ (eV) | $R$ |
|---:|---:|---:|---:|
| 0 | 1.146 | 5.000 | 0.174 |
| 30 | 0.992 | 3.750 | 0.219 |
| 60 | 0.573 | 1.250 | 0.456 |
| 80 | 0.199 | 0.151 | 0.874 |
| 89 | 0.020 | 0.0015 | 0.999 |

On the Fermi sphere $k_x=k_F\cos\theta$, so $R=s^2/(s^2+\cos^2\theta)$. Half the flux is reflected when $\cos\theta=s$, which gives 62.7°. Such an angle exists if $s\le1$; for $s>1$ more than half is reflected at every angle.

The 6.343 eV electron of the opening carries the additional $1.343$ eV entirely in its parallel motion. Its normal energy is still 5 eV, so $\cos^2\theta=5.000/6.343$ and $\theta\approx27°$. A two-dimensional scattering calculation, which allows the boundary to mix different parallel wavevectors, gave $R=0.1735$ for both electrons.

### Average over the Fermi surface

A current through a boundary is carried by electrons at many angles. To average $R$ we need the incident flux at each parallel wavevector. For fixed $\mathbf k_\parallel$, the states in an interval $dk_x$ number $dk_x/2\pi$ per unit length and spin, and they move with normal velocity $v_x=\partial E/\partial k_x$. Their flux is

$$v_x\,\frac{dk_x}{2\pi}=\frac{dE}{2\pi},$$

the same for every $\mathbf k_\parallel$. At the Fermi energy the average is therefore uniform over the disc $k_\parallel<k_F$:

$$\langle R\rangle=\frac{1}{\pi k_F^2}\int_0^{k_F}\frac{S^2}{S^2+k_F^2-k_\parallel^2}\,2\pi k_\parallel\,dk_\parallel .$$

Let $\mu=\cos\theta$, so that $k_\parallel^2=k_F^2(1-\mu^2)$ and $k_\parallel\,dk_\parallel=-k_F^2\,\mu\,d\mu$. The minus sign reverses the limits, and

$$\langle R\rangle=2\int_0^1\frac{s^2\,\mu}{s^2+\mu^2}\,d\mu=s^2\Big[\ln(s^2+\mu^2)\Big]_0^1=s^2\ln\!\left(1+\frac1{s^2}\right).$$

With $s^2=0.210$ this is $0.210\times\ln5.76=0.368$, a value confirmed by a direct sum over parallel wavevectors. It is 2.1 times the value at normal incidence, so the head-on probability is a poor substitute for the average at this value of $s$. For $s\gg1$ the two approach each other, since both tend to 1. The number 0.368 is the reflected share of the flux arriving at one boundary. It is not a resistivity, which also depends on the spacing of the boundaries, on other scattering and on whether successive reflections remain coherent.

## Second derivation: scattered waves from the boundary

The notation is as follows. The boundary potential is $S\delta(x)$, with $S$ real and uniform over the plane; the electron has normal wavevector $k_x>0$ and parallel wavevector $\mathbf k_\parallel$; atomic units are used. The amplitudes $r$ and $t$ belong to the reflected and transmitted waves, and $R=|r|^2$, $T=|t|^2$ are flux ratios because the two sides are alike. Matching waves gave $r=-iS/(k_x+iS)$ and $R=S^2/(S^2+k_x^2)$. In the example $E_F=5$ eV, $S=4$ eV Å and $s=|S|/k_F=0.458$. The second derivation reaches the same $R$ without using a slope condition: it treats the boundary as a source of scattered waves.

### Parallel momentum as a selection rule

Let the electron be in a large box of length $L$ along $x$ and area $A$ in the plane, with periodic boundary conditions. The matrix element of the boundary potential between normalized plane waves is

$$\langle\mathbf k'|V|\mathbf k\rangle=\frac{S}{LA}\int_A e^{i(\mathbf k_\parallel-\mathbf k'_\parallel)\cdot\mathbf r_\parallel}\,d^2r_\parallel=\frac SL\,\delta_{\mathbf k'_\parallel,\mathbf k_\parallel}.$$

The integral over $x$ has been done by the delta function, which sets the normal phase factor to one. The potential can change the normal wavevector but not the parallel one. Repeated scattering is a product of such matrix elements, so it conserves $\mathbf k_\parallel$ too. Energy conservation then fixes $k_x'^2=k_x^2$, and the outgoing waves have normal wavevector $+k_x$ or $-k_x$.

### The wave sent out by a source

For the normal motion, write the Schrödinger equation with the potential on the right:

$$\left(\tfrac12k_x^2+\tfrac12\frac{d^2}{dx^2}\right)\varphi(x)=V(x)\,\varphi(x).$$

Let $G(x)$ be the response to a unit source at the origin,

$$\left(\tfrac12k_x^2+\tfrac12\frac{d^2}{dx^2}\right)G(x)=\delta(x).$$

Then

$$\varphi(x)=e^{ik_xx}+\int G(x-x')\,V(x')\,\varphi(x')\,dx'$$

solves the original equation: the operator annihilates the incident wave and turns $G(x-x')$ into $\delta(x-x')$, which returns $V\varphi$. The remaining freedom in $G$ is fixed by requiring scattered waves to travel away from the source.

To find $G$, expand it in plane waves and add a small positive imaginary part $i\eta$ to the energy. Define $\tilde k$ by $\tilde k^2=k_x^2+2i\eta$ with $\operatorname{Im}\tilde k>0$. Since $d^2/dx^2$ acting on $e^{iqx}$ gives $-q^2$,

$$G(x)=\int_{-\infty}^{\infty}\frac{dq}{2\pi}\,\frac{e^{iqx}}{\tfrac12\tilde k^2-\tfrac12q^2}=\int_{-\infty}^{\infty}\frac{dq}{2\pi}\,\frac{2\,e^{iqx}}{\tilde k^2-q^2}.$$

For $x>0$ the contour can be closed in the upper half-plane, where $e^{iqx}$ decays. It encloses the pole at $q=\tilde k$. There the factor $1/[(\tilde k-q)(\tilde k+q)]$ has residue $-1/(2\tilde k)$, so

$$G(x)=2\pi i\cdot\frac{2}{2\pi}\cdot\left(-\frac1{2\tilde k}\right)e^{i\tilde kx}=-\frac{i}{\tilde k}\,e^{i\tilde kx}.$$

For $x<0$ the contour is closed below, which reverses its direction and gives $-2\pi i$. The enclosed pole is $q=-\tilde k$, with residue $+1/(2\tilde k)$, and the result is $-(i/\tilde k)e^{-i\tilde kx}$. At $x=0$ the integrand falls as $1/q^2$, so the distant arc still contributes nothing. Both cases are contained in one formula after $\eta\to0^+$:

$$G(x)=-\frac{i}{k_x}\,e^{ik_x|x|}.$$

While $\eta$ is finite, the positive imaginary part of $\tilde k$ makes this wave decay on both sides of its source. That selects outgoing rather than incoming waves. The factor $1/k_x$ is the important one: a source of given strength produces a larger amplitude when the normal momentum is small.

### Solving for the wave at the boundary

With $V(x')=S\delta(x')$ the integral reduces to one term:

$$\varphi(x)=e^{ik_xx}-\frac{iS}{k_x}\,e^{ik_x|x|}\,\varphi(0).$$

The source strength contains the full wave at the boundary, $\varphi(0)$, and not just the incident wave. Setting $x=0$ determines it:

$$\varphi(0)=1-\frac{iS}{k_x}\,\varphi(0)\quad\Longrightarrow\quad\varphi(0)=\frac{k_x}{k_x+iS}.$$

On the left $|x|=-x$, so the scattered term is a reflected wave $r\,e^{-ik_xx}$ with

$$r=-\frac{iS}{k_x}\,\varphi(0)=\frac{-iS}{k_x+iS},\qquad R=|r|^2=\frac{S^2}{S^2+k_x^2}.$$

On the right the incident and scattered terms combine to $t=1+r=\varphi(0)$. These are the amplitudes found by matching.

The formula $r=-(iS/k_x)\varphi(0)$ separates two effects. The factor $S/k_x$ grows toward grazing incidence. At the same time $\varphi(0)$ shrinks, because the scattered wave opposes the incident one at the plane. Their product remains bounded by one in magnitude.

### What weak scattering leaves out

If $\varphi(0)$ is replaced by its incident value 1, the result is the first Born approximation, $r\approx-iS/k_x$ and $R\approx S^2/k_x^2$. The golden rule gives the same expression. The backscattering matrix element is $S/L$. States of one direction are spaced by $2\pi/L$ in wavevector and $dE_x=k_x\,dk_x$, so their density in energy is $L/(2\pi k_x)$. The rate is

$$\Gamma=2\pi\left(\frac SL\right)^2\frac{L}{2\pi k_x}=\frac{S^2}{Lk_x}.$$

An electron with normal speed $k_x$ meets the boundary $k_x/L$ times per unit time. Dividing, the probability per encounter is

$$\frac{\Gamma}{k_x/L}=\frac{S^2}{k_x^2}.$$

One power of $1/k_x$ comes from the density of final states and the other from the encounter rate.

The ratio of this estimate to the full result is $1+S^2/k_x^2$. At normal incidence in the example it gives 0.210 against 0.174, an excess of 21% relative to the full result. At 60° it gives 0.840 against 0.456, and at 80° it gives 6.96, which is no longer a probability. The estimate needs $k_x\gg|S|$, a condition that electrons near grazing incidence violate however large their total energy.

Repeated substitution of $\varphi(0)$ into its own equation produces the Born series. With $a=S/k_x$,

$$r=-ia\left[1+(-ia)+(-ia)^2+\cdots\right]=-ia-a^2+ia^3+\cdots .$$

It converges for $|a|<1$, that is for $k_x>|S|$. To order $a^4$ the reflection probability is

$$R=(a-a^3)^2+a^4+\cdots=a^2-a^4+\cdots .$$

The third amplitude is needed here because its product with the first is of the same order as the square of the second. Stopping after two amplitudes would give $a^2+a^4$, a correction of the wrong sign. Solving the equation for $\varphi(0)$ algebraically avoids the series and holds for every $k_x>0$.

The failure near grazing also affects averages. Integrating the weak-scattering estimate over the Fermi disc down to $\mu_0=\cos\theta_0$ gives $2s^2\ln(1/\mu_0)$, which diverges as $\mu_0\to0$. The full $R$ saturates at 1 and gives the finite value $s^2\ln(1+1/s^2)$.

### When a barrier may be called a delta function

A real disturbance has a width. Let a rectangular barrier occupy $0<x<w$ with height $S/w$, so that its area is $S$ for every $w$. Inside it, $\varphi''=\kappa^2\varphi$ with $\kappa^2=2S/w-k_x^2$. Let $\tau=\varphi(w)$. The outgoing wave on the right has $\varphi'(w)=ik_x\tau$. Carrying these values back to $x=0$ gives

$$\varphi(0)=\tau\left(\cosh\kappa w-\frac{ik_x}{\kappa}\sinh\kappa w\right),\qquad \varphi'(0)=\tau\left(ik_x\cosh\kappa w-\kappa\sinh\kappa w\right).$$

On the left, $\varphi(0)=1+r$ and $\varphi'(0)=ik_x(1-r)$. Therefore $2r=\varphi(0)-\varphi'(0)/(ik_x)$. The cosh terms cancel, and

$$2r=-i\tau\left(\frac{k_x}{\kappa}+\frac{\kappa}{k_x}\right)\sinh\kappa w=-i\tau\,\frac{k_x^2+\kappa^2}{k_x\kappa}\,\sinh\kappa w .$$

Since $k_x^2+\kappa^2=2S/w$, this becomes

$$r=-i\tau\,\frac{S}{k_x}\,\frac{\sinh\kappa w}{\kappa w}.$$

Here $|\tau|^2=T$. A real potential conserves flux, because $(\varphi^*\varphi')'=|\varphi'|^2+\varphi^*\varphi''$ is real, so $R=1-T$. Dividing $R=|r|^2$ by $T$,

$$\frac1T-1=\frac{S^2}{k_x^2}\left(\frac{\sinh\kappa w}{\kappa w}\right)^2=\frac{S^2}{k_x^2}\left[1+\frac{2Sw-k_x^2w^2}{3}+\cdots\right].$$

The expansion uses $\sinh^2z/z^2=1+z^2/3+\cdots$ with $z^2=\kappa^2w^2$. If $\kappa^2<0$, sinh becomes sine and the formula remains real. When $|S|w\ll1$ and $k_xw\ll1$ the correction is small and the delta-function result holds. These conditions are sufficient but not necessary, since $R$ can also agree with the delta value at particular widths or where both are close to 1. The term linear in $S$ also shows that a finite-width barrier and well of equal area need not reflect equally.

For the example with $w=1$ Å the barrier is 4 eV high. At normal incidence $R=0.161$, which is 7% below the delta value; at 60° $R=0.515$, which is 13% above it. The signs follow from $\kappa^2$. The head-on electron has 5 eV of normal energy, more than the barrier height, so $\kappa^2<0$ and the squared factor is below one. At 60° it has 1.25 eV, so $\kappa^2>0$ and the factor exceeds one.

At normal incidence the approach to zero width is not monotonic: $R$ is 0.161, 0.183 and 0.178 for widths of 1, 0.5 and 0.1 Å, against a limit of 0.174. The barrier height equals the normal energy at $w=4/5=0.8$ Å. There $\kappa=0$ and the delta value is recovered although the barrier is not narrow. Agreement at one angle is therefore not evidence that the delta model holds at others. At $w=0.1$ Å the leading formula predicts a 3.1% increase in $1/T-1$ for the head-on electron, in agreement with direct integration.

### What each derivation assumes

Both derivations assume independent electrons, elastic coherent scattering, a real $S$, and a flat uniform boundary. Each works at a single energy, so $S$ may vary with energy as long as its value at that energy is used. Equal reflection of electrons with the same $k_x$ but different total energies does require $S$ to be the same at those energies. The derivations differ in how they use the regions outside the boundary.

Matching uses local conditions at $x=0$, and the absence of a wave arriving from the right is imposed by choosing the form of $\varphi$. The two sides need not be alike. Suppose the masses are equal but the band bottoms differ, so that the normal wavevectors are $k_1$ on the left and $k_2$ on the right, both real. Continuity still gives $r=t-1$, and the slope condition becomes

$$ik_2t-ik_1(2-t)=2St\quad\Longrightarrow\quad t=\frac{2k_1}{k_1+k_2+2iS}.$$

Subtracting one and taking the squared modulus,

$$R=\frac{(k_1-k_2)^2+4S^2}{(k_1+k_2)^2+4S^2}.$$

This returns to the earlier result for $k_1=k_2$. Otherwise reflection persists even at $S=0$, and the ratio $S/k_x$ no longer suffices to describe it.

The source derivation assumes a known outgoing response $G$ for the metal without the boundary. The form used here requires identical sides. In return, the slope condition is not needed, outgoing waves are selected by $i\eta$, and the weak-scattering approximation appears as a definite omission.

This second form also extends directly to a boundary whose strength varies periodically along $y$. Label the allowed parallel wavevectors by $n$ and let $S_{n-n'}$ be the Fourier components of the strength. For an electron incident in channel $n_0$, the same equation at $x=0$ becomes

$$\varphi_n(0)=\delta_{nn_0}-\frac{i}{k_n}\sum_{n'}S_{n-n'}\,\varphi_{n'}(0),$$

where $k_n$ is the normal wavevector left by energy conservation, positive imaginary for waves that decay away from the plane. A uniform strength has the single component $S_0=S$, the channels separate, and the formula for $R$ returns. Other components couple them. In one corrugated test case 15.4% of the flux was reflected with its parallel momentum unchanged and 4.5% was reflected into other channels. These values belong to the corrugation chosen; for the flat boundary the mixing was zero to numerical precision. The dependence of $R$ on the incident normal wavevector alone thus rests on the uniformity of the boundary. A difference between the band bottoms does not by itself remove it: if the bottom is higher by $U$ on the right and the masses are equal, conservation of energy and of $\mathbf k_\parallel$ gives $k_2^2=k_1^2-2U$, so $k_2$ is fixed by $k_1$. The numerical output below gives the calculated values to more digits.

## Calculated quantities

```
MODEL INPUT
Fermi energy = 5.000 eV
boundary strength S = 4.000 eV angstrom
S in atomic units = 0.27778 hartree bohr
hbar^2/m = 7.61996 eV angstrom^2
m S/hbar^2 = 0.52494 1/angstrom
Fermi momentum kF = 1.14558 1/angstrom
kF in atomic units = 0.60621 1/bohr
s = S/kF = 0.45823 (dimensionless)
REFLECTION AGAINST ANGLE FROM THE NORMAL
angle(deg) kx(1/angstrom) Ex(eV) R_formula R_integrated S^2/kx^2
  0.0   1.14558   5.00000   0.17354   0.17354    0.20997
 30.0   0.99210   3.75000   0.21873   0.21873    0.27997
 60.0   0.57279   1.25000   0.45649   0.45649    0.83990
 80.0   0.19893   0.15077   0.87443   0.87443    6.96348
 89.0   0.01999   0.00152   0.99855   0.99855  689.37640
angle where R = 1/2: 62.727 deg
normal energy where R = 1/2: 1.04987 eV
weak-barrier test, R kx^2/S^2 = 0.999991 (dimensionless)
RECTANGULAR BARRIERS WITH THE SAME S
width(angstrom) height(eV) R_at_0_deg R_at_60_deg
 1.00    4.000   0.16124   0.51514
 0.50    8.000   0.18309   0.49276
 0.10   40.000   0.17796   0.46489
relative change of 1/T - 1 at width 0.1 angstrom:
angle(deg) integrated leading_formula
  0.0   0.030999   0.030621
 60.0   0.034365   0.033902
 85.0   0.035455   0.034963
PARALLEL MOMENTUM (probabilities, dimensionless)
flat boundary, largest channel mixing = 4.0e-32
same kx, energy 5.000 eV: R = 0.173538
same kx, energy 6.343 eV: R = 0.173538
corrugated boundary, specular reflection = 0.15357
corrugated boundary, reflection to other channels = 0.04535
FERMI-SURFACE AVERAGE (dimensionless)
average R, closed formula = 0.36774
average R, channel count = 0.36775
average R / R at normal incidence = 2.1191
```
